**Lecturer:** The force on your sheet is wrong. State the model, then your steps.

**Student:** Butadiene has four carbons, each with one orthonormal p orbital, and four π electrons. I take zero on-site energies and nearest-neighbour Slater–Koster elements

$$H_{ij}=(\mathbf a_i\cdot\mathbf a_j)\,h+(\mathbf a_i\cdot\mathbf u_{ij})(\mathbf a_j\cdot\mathbf u_{ij})(h_\sigma-h),$$

with radial π and σ integrals $h(r)$, $h_\sigma(r)$ and unit bond vectors $\mathbf u_{ij}$. The unit orbital axes follow the skeleton: $\mathbf a_1=\mathbf a_2$ along $\mathbf u_{12}\times\mathbf u_{23}$, and $\mathbf a_3=\mathbf a_4$ along $\mathbf u_{34}\times\mathbf u_{23}$. Hence $H_{ij}=g_{ij}h(r_{ij})$, with $g_{12}=g_{34}=1$ and $g_{23}=\cos\theta$, where $\theta$ is the twist about the central bond from planar *trans*. For real normalised eigenvectors $c$,

$$E=\sum_{ij}\rho_{ji}H_{ij}+E_{\rm rep},\qquad \rho_{ij}=2\sum_{\rm occ}c_ic_j,\qquad E_{\rm rep}=\sum_{\rm bonds}\phi(r_{ij}).$$

Writing $\nabla_k=\partial/\partial\mathbf R_k$ for atom $k$, I used

$$\nabla_kH_{ij}=g_{ij}h'\,\nabla_kr_{ij}.\qquad\textbf{(wrong)}$$

Each bond then carries just the central tension $T_{ij}=2\rho_{ij}g_{ij}h'+\phi'$. Twisting changes no bond length, so the twisting torque is zero.

**Lecturer:** Diagonalise and compare. For equal outer bonds and $0\le\theta\le\pi/2$, put $t_1=-h(r_{12})>0$ and $t_2=-h(r_{23})>0$. The occupied levels are $-(S\pm t_2\cos\theta)/2$, so

$$E=-2S+E_{\rm rep},\qquad S=\sqrt{4t_1^2+t_2^2\cos^2\theta}.$$

There is the symptom: twisting raises the energy while your forces do no work.

**Student:** But my forces sum to zero and exert no net torque. Aren't the eigenvector derivatives what is missing?

**Lecturer:** Any central pair forces pass both checks. And since $Hc=\varepsilon c$, eigenvector derivatives contribute $\varepsilon\nabla_k(c^{\mathsf T}c)=0$ to each level. The gap $S-t_2\cos\theta$ is positive, so the occupations stay fixed, giving the Hellmann–Feynman force

$$\mathbf F_k=-\sum_{ij}\rho_{ji}\nabla_kH_{ij}-\nabla_kE_{\rm rep}.$$

The faulty line is your $\nabla_kH_{ij}$. It freezes $g_{ij}$, which is built from the bonds' direction cosines. The product rule adds $h\nabla_kg_{ij}$:

$$\mathbf F_k=-\sum_{\rm bonds}\left[T_{ij}\nabla_kr_{ij}+2\rho_{ij}h\,\nabla_kg_{ij}\right].$$

For s orbitals $g=1$, leaving the central tension $2\rho_{ij}h'+\phi'$. Here, differentiating $-2S$ with respect to the hopping elements gives the bond orders

$$\rho_{12}=\rho_{34}=\frac{2t_1}{S},\qquad\rho_{23}=\frac{t_2\cos\theta}{S},$$

and the non-central term supplies the restoring torque

$$\tau=-\frac{\partial E}{\partial\theta}=-2\rho_{23}t_2\sin\theta.$$

**Student:** Must my bond-length alternation go too? I took $h=-t_0+\alpha(r-r_0)$ and, including the σ bonds, $\phi=K(r-r_0)^2/2$, with assumed values $t_0=$ 2.0 eV, $\alpha=$ 4.0 eV/Å, $r_0=$ 1.5 Å and $K=$ 50 eV/Å². Zero tension at $\theta=0$ requires $r_{ij}=r_0-2\alpha\rho_{ij}/K$. Solving this together with the bond orders gives $\rho_{12}=$ 0.917 and $\rho_{23}=$ 0.400, lengths $r_{12}=$ 1.353 Å and $r_{23}=$ 1.436 Å, and an alternation of 0.083 Å.

**Lecturer:** Those model values stand: $\nabla_kg_{23}=-\sin\theta\,\nabla_k\theta$ vanishes for the planar molecule, which hides the slip.

**Student:** Then how large is the error once it twists?

**Lecturer:** Keep those lengths, assume bond angles $\gamma=$ 120°, and twist to 45°. The torque is −0.940 eV/rad, against your zero. Carbon 4 lies $r_{34}\sin\gamma$ from the twist axis, so you miss a force

$$\frac{|\tau|}{r_{34}\sin\gamma}$$

of 0.802 eV/Å, normal to the plane of carbons 2, 3 and 4. That exceeds the 0.312 eV/Å you kept along its bond. A rigid twist from $0$ to $\pi/2$ costs

$$\Delta E=2\left(\sqrt{4t_1^2+t_2^2}-2t_1\right),$$

or 0.941 eV in this model, and your forces miss all of it.